# One-electron spectra of twisted tubes from a single repeating piece: test program

```python
# Result under test (Rydberg units, H = -Laplacian + V, bohr, Ry):
# C = rotation by 2pi/N about z; S = rotation by 2pi*alpha plus shift tau along z.
# Helical coordinates t1 = z/tau, t2 = phi/2pi - alpha z/tau.
# Bloch conditions: psi(t1+1) = e^{2pi i eta} psi, psi(t2+1/N) = e^{2pi i nu/N} psi.
# Laplacian = d_rr + d_r/r + d_11/tau^2 - 2 alpha d_12/tau^2
#             + (alpha^2/tau^2 + 1/(4 pi^2 r^2)) d_22,   dV = 2 pi tau r dr dt1 dt2.
# H is block diagonal in (eta, nu); tested on a ring and on a helical cylinder surface.
import numpy as np, sympy as sy
import scipy.sparse as sps
from scipy.sparse.linalg import eigsh
from scipy.special import jv, mathieu_a, mathieu_b
from scipy.constants import physical_constants
from fractions import Fraction
pi = np.pi
RY_EV = physical_constants['Rydberg constant times hc in eV'][0]
ev = np.linalg.eigvalsh
def phase(x): return np.exp(2j*pi*x)

# ---- metric, Jacobian, Laplacian against Cartesian definition
r, ta = sy.symbols('r tau', positive=True)
t1, t2, al, x, y, z = sy.symbols('t1 t2 alpha x y z', real=True)
ang = 2*sy.pi*(al*t1 + t2)
cart = sy.Matrix([r*sy.cos(ang), r*sy.sin(ang), ta*t1])
Jac = cart.jacobian([r, t1, t2])
assert sy.simplify(Jac.det() + 2*sy.pi*ta*r) == 0
metric = (Jac.T*Jac).applyfunc(sy.simplify)
c22 = al**2/ta**2 + 1/(4*sy.pi**2*r**2)
ginv = sy.Matrix([[1, 0, 0], [0, 1/ta**2, -al/ta**2], [0, -al/ta**2, c22]])
assert (metric*ginv - sy.eye(3)).applyfunc(sy.simplify) == sy.zeros(3, 3)
def lap_hel(f):
    return (f.diff(r, 2) + f.diff(r)/r + f.diff(t1, 2)/ta**2
            - 2*al*f.diff(t1, t2)/ta**2 + c22*f.diff(t2, 2))
fc = sy.exp(-(x**2 + 2*y**2 + z**2)/9)*(x + y*z + x**2*z)
sub = {x: cart[0], y: cart[1], z: cart[2]}
lc = (fc.diff(x, 2) + fc.diff(y, 2) + fc.diff(z, 2)).subs(sub)
lh = lap_hel(fc.subs(sub))
Q = sy.Rational
for pt in [(Q(3, 2), Q(1, 3), Q(1, 7), Q(23, 100), 4), (Q(5, 2), Q(-2, 5), Q(3, 5), Q(-7, 10), Q(3, 2))]:
    vals = dict(zip((r, t1, t2, al, ta), pt))
    a_, b_ = lc.evalf(30, subs=vals), lh.evalf(30, subs=vals)
    assert abs(a_) > 1e-3 and abs(a_ - b_) < 1e-20
print(f"Laplacian test value: Cartesian {float(a_):.10f}, helical {float(b_):.10f} bohr^-2")

# ---- helical model parameters
R, TAU, N, DEPTH, SIG, ALPHA = 4.0, 4.0, 3, 2.0, 1.2, 0.23

# ---- Hermiticity on the fundamental domain by quadrature
ra, rb = 3, 5
def bloch(eta, nu, u): return (r-ra)*(rb-r)*sy.exp(2*sy.pi*sy.I*(eta*t1 + nu*t2) + u)
uf = 0.4*sy.cos(2*sy.pi*t1) + 0.06*r*sy.sin(2*sy.pi*(N*t2 + t1))
ug = 0.3*sy.sin(2*sy.pi*t1) + 0.08*r*sy.cos(2*sy.pi*(N*t2 - t1))
gx, gw = np.polynomial.legendre.leggauss(30)
gx, gw = (gx+1)/2, gw/2
G = np.meshgrid(ra + (rb-ra)*gx, gx, gx/N, indexing='ij')
W = np.einsum('i,j,k->ijk', gw*(rb-ra), gw, gw/N)*2*pi*TAU*G[0]
def on_grid(f):
    return [sy.lambdify((r, t1, t2), e.subs({al: ALPHA, ta: TAU}), 'numpy')(*G) for e in (f, lap_hel(f))]
f0, lf = on_grid(bloch(0.3, 1, uf))
defects = []
for eta_g in (0.3, 0.55):
    g0, lg = on_grid(bloch(eta_g, 1, ug))
    lhs, rhs = np.sum(W*f0.conj()*lg), np.sum(W*lf.conj()*g0)
    defects.append(abs(lhs-rhs)/abs(lhs))
assert defects[0] < 1e-9 and defects[1] > 1e-3
print(f"Hermiticity defect (relative): equal labels {defects[0]:.1e}, eta 0.30 vs 0.55 {defects[1]:.3f}")

# ---- free solution: Cartesian finite differences and explicit C, S
m, nn, eta, kap = 4, 1, 0.3, 0.9
def free(p):
    th1 = p[2]/TAU
    th2 = np.arctan2(p[1], p[0])/(2*pi) - ALPHA*th1
    return jv(m, kap*np.hypot(p[0], p[1]))*phase(m*th2 + (eta+nn)*th1)
def screw(p, turn, dz):
    c, s = np.cos(2*pi*turn), np.sin(2*pi*turn)
    return np.array([c*p[0]-s*p[1], s*p[0]+c*p[1], p[2]+dz])
p0, hh = np.array([2.1, -3.3, 0.8]), 1e-2
lap = sum(w*free(p0 + s*hh*e) for e in np.eye(3)
          for s, w in zip(range(-2, 3), (-1, 16, -30, 16, -1)))/(12*hh**2)
kz = 2*pi*(eta + nn - ALPHA*m)/TAU
assert abs(-lap/free(p0) - kap**2 - kz**2) < 1e-6
assert abs(free(screw(p0, ALPHA, TAU))/free(p0) - phase(eta)) < 1e-12
assert abs(free(screw(p0, 1/N, 0))/free(p0) - phase((m % N)/N)) < 1e-12
print(f"free state m={m} n={nn} eta={eta} kappa={kap} bohr^-1 (alpha={ALPHA}, tau={TAU} bohr)")
print(f"  k = {kz:.6f} bohr^-1, E formula {kap**2+kz**2:.8f} Ry, E finite diff {(-lap/free(p0)).real:.8f} Ry")

# ---- finite-difference tools
def fd(n, h, ph):
    E = np.eye(n, k=1).astype(complex); E[n-1, 0] = ph
    return (E - E.conj().T)/(2*h), (E + E.conj().T - 2*np.eye(n))/h**2
def adapted(ncell, n, j): return np.kron(phase(j*np.arange(ncell)/ncell)[:, None], np.eye(n))/np.sqrt(ncell)

# ---- cyclic ring
NR, RR, V0 = 6, 5.0, 0.5
def ring_block(n, nu, v=V0):
    return -fd(n, 2*pi*RR/(NR*n), phase(nu/NR))[1] + np.diag(v*np.cos(2*pi*np.arange(n)/n))
n = 16; nt = NR*n; h = 2*pi*RR/nt; phi = 2*pi*np.arange(nt)/nt
Hr = -fd(nt, h, 1.0)[1] + np.diag(V0*np.cos(NR*phi))
T = np.roll(np.eye(nt), n, axis=1)
assert np.abs(Hr@T - T@Hr).max() < 1e-11
P = [sum(phase(-nu*c/NR)*np.linalg.matrix_power(T, c) for c in range(NR))/NR for nu in range(NR)]
Us = [adapted(NR, n, nu) for nu in range(NR)]
assert np.abs(sum(P) - np.eye(nt)).max() < 1e-12
delta = 0.1; Hb = Hr + np.diag(delta*np.cos(phi)); off = 0.0
for a in range(NR):
    assert np.abs(P[a] - Us[a]@Us[a].conj().T).max() < 1e-12
    for b in range(NR):
        assert np.abs(P[a]@P[b] - (a == b)*P[a]).max() < 1e-12
        blk = Us[a].conj().T@Hr@Us[b]
        if a == b:
            assert np.abs(blk - ring_block(n, a)).max() < 1e-11
        else:
            off = max(off, np.abs(blk).max())
            cpl = np.abs(Us[a].conj().T@Hb@Us[b]).max()
            assert abs(cpl - (delta/2 if (a-b) % NR in (1, NR-1) else 0)) < 1e-11
    ms = a + NR*np.arange(n)
    assert np.allclose(ev(ring_block(n, a, 0.0)), np.sort((2-2*np.cos(2*pi*ms/nt))/h**2), atol=1e-11)
dev = np.abs(ev(Hr) - np.sort(np.concatenate([ev(ring_block(n, a)) for a in range(NR)]))).max()
assert off < 1e-11 and dev < 1e-11
print(f"ring: N={NR}, R={RR} bohr, V0={V0} Ry, n={n}, h={h:.6f} bohr, size {nt} -> {NR} x {n}")
print(f"  max off-block {off:.1e} Ry, full vs blocks {dev:.1e} Ry")
print(f"  broken symmetry delta={delta} Ry: nu=0,1 coupling {np.abs(Us[0].conj().T@Hb@Us[1]).max():.6f} Ry")
for a in range(NR):
    e = ev(ring_block(n, a)); print(f"  nu={a}: E1={e[0]:.6f} E2={e[1]:.6f} Ry")
q = 2*RR**2*V0/NR**2; sc = NR**2/(4*RR**2)
print(f"  Mathieu q={q:.6f}, energy scale N^2/4R^2={sc:.4f} Ry")
for nu, i, name, ch in [(0, 0, 'a0', mathieu_a(0, q)), (0, 1, 'b2', mathieu_b(2, q)),
                        (3, 0, 'b1', mathieu_b(1, q)), (3, 1, 'a1', mathieu_a(1, q))]:
    e1, e2, ex = ev(ring_block(16, nu))[i], ev(ring_block(32, nu))[i], sc*ch
    ratio, rich = (e1-ex)/(e2-ex), (4*e2-e1)/3
    assert 3.8 < ratio < 4.2 and abs(rich-ex) < 1e-4
    print(f"  nu={nu} {name}={ch:.6f}: exact {ex:.6f} n16 {e1:.6f} n32 {e2:.6f} extrap {rich:.6f} Ry, ratio {ratio:.3f}")

# ---- helical cylinder surface: Gaussian wells placed by S and C in Cartesian space
def pot(ph, zz, a):
    v = np.zeros(np.broadcast(ph, zz).shape)
    for j in range(-6, 12):
        for c in range(N):
            ps, zs = 0.3 + 2*pi*(a*j + c/N), 0.7 + j*TAU
            d2 = (R*np.cos(ph)-R*np.cos(ps))**2 + (R*np.sin(ph)-R*np.sin(ps))**2 + (zz-zs)**2
            v -= DEPTH*np.exp(-d2/(2*SIG**2))
    return v.ravel()
def pot_hel(n1, n2, a, m1=1, m2=1):
    a1, a2 = np.meshgrid(np.arange(m1*n1)/n1, np.arange(m2*n2)/(n2*N), indexing='ij')
    return pot(2*pi*(a*a1 + a2), TAU*a1, a)
def kinetic(d1, d11, d2, d22, a, kron=np.kron, mixed=1.0):
    i1, i2 = np.eye(d1.shape[0]), np.eye(d2.shape[0])
    return -(kron(d11, i2)/TAU**2 - mixed*2*a*kron(d1, d2)/TAU**2
             + (a**2/TAU**2 + 1/(4*pi**2*R**2))*kron(i1, d22))
def spec(n, step, shift):
    l = np.arange(n) - n//2
    F = phase(-np.outer(l, np.arange(n))/n)/np.sqrt(n)
    return F.conj().T@np.diag(1j*(step*l + shift))@F
def hel(eta, nu, a, n1=17, n2=15, mixed=1.0):
    d1, d2 = spec(n1, 2*pi, 2*pi*eta), spec(n2, 2*pi*N, 2*pi*nu)
    return ev(kinetic(d1, d1@d1, d2, d2@d2, a, mixed=mixed) + np.diag(pot_hel(n1, n2, a)))
print(f"tube: R={R} tau={TAU} sigma={SIG} bohr, N={N}, depth={DEPTH} Ry")
print(f"  Laplacian coefficients (alpha={ALPHA}): d11 {1/TAU**2:.6f}, d12 {-2*ALPHA/TAU**2:.6f}, "
      f"d22 {ALPHA**2/TAU**2+1/(4*pi**2*R**2):.6f} bohr^-2")

# discretised helical torus
M, n1, n2 = 4, 6, 8
K = kinetic(*fd(M*n1, 1/n1, 1.0), *fd(N*n2, 1/(N*n2), 1.0), ALPHA)
Ht = K + np.diag(pot_hel(n1, n2, ALPHA, M, N))
assert ev(K)[0] > -1e-11
labels = [(j, nu) for j in range(M) for nu in range(N)]
U = np.hstack([np.kron(adapted(M, n1, j), adapted(N, n2, nu)) for j, nu in labels])
assert np.abs(U.conj().T@U - np.eye(len(U))).max() < 1e-12
Bk = U.conj().T@Ht@U; nb = n1*n2
for i, (j, nu) in enumerate(labels):
    wrapped = kinetic(*fd(n1, 1/n1, phase(j/M)), *fd(n2, 1/(N*n2), phase(nu/N)), ALPHA) + np.diag(pot_hel(n1, n2, ALPHA))
    assert np.abs(wrapped - wrapped.conj().T).max() < 1e-12
    s = slice(i*nb, (i+1)*nb)
    assert np.abs(Bk[s, s] - wrapped).max() < 1e-11
    Bk[s, s] = 0
assert np.abs(Bk).max() < 1e-11
print(f"  torus M={M}, grid {n1}x{n2}: size {len(U)} -> {len(labels)} x {nb}, max off-block {np.abs(Bk).max():.1e} Ry")

# commensurate supercell in plain (phi, z) coordinates
A5, nz, nf = 0.2, 35, 45
dz_, df_ = spec(nz, 2*pi/(5*TAU), 0), spec(nf, 1.0, 0)
zz, ff = np.meshgrid(5*TAU*np.arange(nz)/nz, 2*pi*np.arange(nf)/nf, indexing='ij')
Hs = -np.kron((dz_@dz_).real, np.eye(nf)) - np.kron(np.eye(nz), (df_@df_).real)/R**2 + np.diag(pot(ff, zz, A5))
es = ev(Hs)[:30]
def union(mx): return np.sort(np.concatenate([hel(j/5, nu, A5, mixed=mx)[:6] for j in range(-2, 3) for nu in range(N)]))[:30]
dv, dbad = np.abs(es-union(1.0)).max(), np.abs(es-union(0.0)).max()
assert dv < 1e-6 and dbad > 1e-2
print(f"  alpha={A5}: supercell size {nz*nf}, 15 blocks of size {17*15}, lowest level {es[0]:.6f} Ry")
print(f"  lowest 30 levels: max deviation {dv:.1e} Ry; without mixed term {dbad:.3f} Ry")
for et in (0.2, -0.2):
    B = np.zeros((nz*nf, 105), complex)
    for col, (iz, jf) in enumerate((i, j) for i in range(7) for j in range(15)):
        for a in range(5):
            for b in range(N):
                B[(iz+7*a)*nf + (jf+9*a+15*b) % nf, col] = phase(et*a + b/N)/np.sqrt(15)
    ep, eh = ev(B.conj().T@(Hs@B.real + 1j*(Hs@B.imag)))[:3], hel(et, 1, A5)[:3]
    assert np.abs(ep-eh).max() < 1e-6
    print(f"  eta={et:+.1f} nu=1: projected supercell {ep[0]:.7f}, helical block {eh[0]:.7f} Ry")
for a in (Fraction(1, 5), Fraction(23, 100)):
    d = (a*N).denominator
    print(f"  alpha={float(a)}: translational period {d} tau = {d*TAU:.0f} bohr, {d*N} domains")

# label identities and worked band, alpha = 0.23
ref = hel(0.25, 1, ALPHA)[:3]
assert np.abs(ref - hel(0.25, 1, ALPHA, 21, 19)[:3]).max() < 1e-6
for name, other in [("time reversal (-eta, N-nu)", hel(-0.25, 2, ALPHA)),
                    ("mirror image (-eta, -alpha)", hel(-0.25, 1, -ALPHA)),
                    ("S->SC^-1 (eta-nu/N, alpha-1/N)", hel(0.25-1/N, 1, ALPHA-1/N)),
                    ("eta-1", hel(-0.75, 1, ALPHA))]:
    assert np.abs(ref - other[:3]).max() < 1e-6
    print(f"  E1(0.25,1)={ref[0]:.7f} Ry; {name}: {other[0]:.7f} Ry")
split = hel(-0.25, 1, ALPHA)[0] - ref[0]
assert abs(split) > 1e-3
print(f"  difference E1(-0.25,1)-E1(0.25,1) = {split:.6f} Ry = {split*RY_EV:.4f} eV")
etas = np.arange(-9, 11)/20
band = np.array([[hel(e, nu, ALPHA)[0] for nu in range(N)] for e in etas])
for i in (4, 9, 14, 19):
    print(f"  eta={etas[i]:+.2f}: E1(nu=0,1,2) = " + " ".join(f"{v:.6f}" for v in band[i]) + " Ry")
wd = band.max() - band.min()
print(f"  lowest band, 20-point eta grid: min {band.min():.6f} max {band.max():.6f} Ry")
print(f"  width {wd:.6f} Ry = {wd*RY_EV:.4f} eV")
efd = []
for a1, a2 in ((24, 36), (48, 72)):
    Ks = kinetic(*fd(a1, 1/a1, phase(0.25)), *fd(a2, 1/(N*a2), phase(1/N)), ALPHA,
                 kron=lambda u, v: sps.kron(sps.csr_matrix(u), sps.csr_matrix(v), format='csr'))
    Hf = (Ks + sps.diags(pot_hel(a1, a2, ALPHA))).tocsc()
    efd.append(np.min(eigsh(Hf, k=2, sigma=-2.5, v0=np.ones(a1*a2, complex), return_eigenvectors=False).real))
ratio, rich = (efd[0]-ref[0])/(efd[1]-ref[0]), (4*efd[1]-efd[0])/3
assert 3.6 < ratio < 4.4 and abs(rich-ref[0]) < 2e-3
print(f"  finite diff E1(0.25,1): 24x36 {efd[0]:.6f}, 48x72 {efd[1]:.6f}, extrap {rich:.6f} Ry, ratio {ratio:.3f}")
print(f"1 Ry = {RY_EV:.6f} eV")
print("every check passed")
```

Printed output:

```
Laplacian test value: Cartesian -0.2883629370, helical -0.2883629370 bohr^-2
Hermiticity defect (relative): equal labels 1.3e-15, eta 0.30 vs 0.55 0.163
free state m=4 n=1 eta=0.3 kappa=0.9 bohr^-1 (alpha=0.23, tau=4.0 bohr)
  k = 0.596903 bohr^-1, E formula 1.16629272 Ry, E finite diff 1.16629272 Ry
ring: N=6, R=5.0 bohr, V0=0.5 Ry, n=16, h=0.327249 bohr, size 96 -> 6 x 16
  max off-block 7.9e-15 Ry, full vs blocks 4.3e-14 Ry
  broken symmetry delta=0.1 Ry: nu=0,1 coupling 0.050000 Ry
  nu=0: E1=-0.083668 E2=1.406186 Ry
  nu=1: E1=-0.052431 E2=1.032498 Ry
  nu=2: E1=0.028714 E2=0.721141 Ry
  nu=3: E1=0.088363 E2=0.584382 Ry
  nu=4: E1=0.028714 E2=0.721141 Ry
  nu=5: E1=-0.052431 E2=1.032498 Ry
  Mathieu q=0.694444, energy scale N^2/4R^2=0.3600 Ry
  nu=0 a0=-0.229649: exact -0.082674 n16 -0.083668 n32 -0.082921 extrap -0.082672 Ry, ratio 4.022
  nu=0 b2=3.959896: exact 1.425563 n16 1.406186 n32 1.420708 extrap 1.425549 Ry, ratio 3.992
  nu=3 b1=0.250316: exact 0.090114 n16 0.088363 n32 0.089678 extrap 0.090116 Ry, ratio 4.016
  nu=3 a1=1.628836: exact 0.586381 n16 0.584382 n32 0.585885 extrap 0.586386 Ry, ratio 4.028
tube: R=4.0 tau=4.0 sigma=1.2 bohr, N=3, depth=2.0 Ry
  Laplacian coefficients (alpha=0.23): d11 0.062500, d12 -0.028750, d22 0.004889 bohr^-2
  torus M=4, grid 6x8: size 576 -> 12 x 48, max off-block 3.4e-15 Ry
  alpha=0.2: supercell size 1575, 15 blocks of size 255, lowest level -0.804076 Ry
  lowest 30 levels: max deviation 7.4e-10 Ry; without mixed term 0.582 Ry
  eta=+0.2 nu=1: projected supercell -0.7694866, helical block -0.7694866 Ry
  eta=-0.2 nu=1: projected supercell -0.6389498, helical block -0.6389498 Ry
  alpha=0.2: translational period 5 tau = 20 bohr, 15 domains
  alpha=0.23: translational period 100 tau = 400 bohr, 300 domains
  E1(0.25,1)=-0.8093182 Ry; time reversal (-eta, N-nu): -0.8093182 Ry
  E1(0.25,1)=-0.8093182 Ry; mirror image (-eta, -alpha): -0.8093182 Ry
  E1(0.25,1)=-0.8093182 Ry; S->SC^-1 (eta-nu/N, alpha-1/N): -0.8093182 Ry
  E1(0.25,1)=-0.8093182 Ry; eta-1: -0.8093182 Ry
  difference E1(-0.25,1)-E1(0.25,1) = 0.189898 Ry = 2.5837 eV
  eta=-0.25: E1(nu=0,1,2) = -0.734640 -0.619420 -0.809318 Ry
  eta=+0.00: E1(nu=0,1,2) = -0.833761 -0.688168 -0.688168 Ry
  eta=+0.25: E1(nu=0,1,2) = -0.734640 -0.809318 -0.619420 Ry
  eta=+0.50: E1(nu=0,1,2) = -0.583708 -0.765048 -0.765048 Ry
  lowest band, 20-point eta grid: min -0.833761 max -0.583708 Ry
  width 0.250053 Ry = 3.4021 eV
  finite diff E1(0.25,1): 24x36 -0.799137, 48x72 -0.806568, extrap -0.809045 Ry, ratio 3.702
1 Ry = 13.605693 eV
every check passed
```
